# Exact Crystallization Front of a Double-Well Phase Field with Cubic Tilt: a program that tests the result

```python
"""
Result under test: the phase-field equation
    phi_t = M [kappa phi_xx - f'(phi)],
    f = W phi^2 (1-phi)^2 - G phi^2 (3-2 phi),
has the exact front phi = [1 - tanh((x-v t)/(2 delta))]/2 with
    delta = sqrt(kappa/(2W)),  v = 6 M delta G.
phi: 1 in crystal, 0 in amorphous phase; G: driving free energy per volume;
W: well height parameter; kappa: gradient coefficient; M: kinetic coefficient;
sigma: interface energy at G = 0.
Scaled tests use delta = W = M = 1, so kappa = 2; tilt means G/W.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KAPPA = 2.0

# Symbolic substitution into the equation obtained from the free energy
x, t = sp.symbols("x t", real=True)
Ws, Gs, Ms, ds, p = sp.symbols("W G M delta p", positive=True)
energy = Ws*p**2*(1 - p)**2 - Gs*p**2*(3 - 2*p)
front = (1 - sp.tanh((x - 6*Ms*ds*Gs*t)/(2*ds)))/2
residual = sp.diff(front, t) - Ms*(
    2*Ws*ds**2*sp.diff(front, x, 2) - sp.diff(energy, p).subs(p, front))
assert sp.simplify(sp.expand(residual)) == 0
limit = sp.solve(sp.diff(energy, p, 2).subs(p, 0), Gs)
assert len(limit) == 1 and sp.simplify(limit[0] - Ws/3) == 0


def shooting_speed(tilt, quintic=False):
    """Front speed from the phase plane, with no assumed profile."""
    def reduced_force(u):
        drive = 30*u*(1 - u) if quintic else 6.0
        return 2*(1 - 2*u) - tilt*drive

    def force(u):
        return u*(1 - u)*reduced_force(u)

    middle = brentq(reduced_force, 1e-9, 1 - 1e-9)
    curv0, curv1 = reduced_force(0.0), -reduced_force(1.0)
    eps = 1e-5

    def mismatch(speed):
        left = (speed + np.sqrt(speed**2 + 4*KAPPA*curv0))/(2*KAPPA)
        right = (-speed + np.sqrt(speed**2 + 4*KAPPA*curv1))/(2*KAPPA)

        def slope(u, q):
            return (speed + force(u)/q)/KAPPA
        options = dict(rtol=1e-9, atol=1e-13)
        a = solve_ivp(slope, (eps, middle), [left*eps], **options)
        b = solve_ivp(slope, (1 - eps, middle), [right*eps], **options)
        assert a.success and b.success
        return a.y[0, -1] - b.y[0, -1]
    return brentq(mismatch, 0.0, 4.0, xtol=1e-10)


shot = {g: shooting_speed(g) for g in (0.03, 0.1, 0.3)}
for g, speed in shot.items():
    assert abs(speed/(6*g) - 1) < 1e-5
quintic_small = shooting_speed(0.03, True)/(6*0.03)
quintic_large = shooting_speed(0.3, True)/(6*0.3)
assert abs(quintic_large - 1) > 1e-4
assert abs(quintic_small - 1) < 0.1*abs(quintic_large - 1)


def evolve(tilt, length, start, t1, t2, dx=0.1, dt=0.001, radial=False):
    """Evolve a sharp step; return two front positions and final width."""
    grid = dx*np.arange(int(length/dx) + 1)
    u = (grid < start).astype(float)
    first = None
    n1, n2 = round(t1/dt), round(t2/dt)
    for step in range(1, n2 + 1):
        c = u[1:-1]
        lap = (u[2:] - 2*c + u[:-2])/dx**2
        if radial:
            lap += (u[2:] - u[:-2])/(2*dx*grid[1:-1])
        u[1:-1] = c + dt*(KAPPA*lap + c*(1 - c)*(6*tilt - 2 + 4*c))
        if step == n1:
            first = np.interp(-0.5, -u, grid)
    high, mid, low = np.interp([-0.9, -0.5, -0.1], -u, grid)
    return first, mid, low - high


# A sharp step relaxes to the predicted speed and width
evolved = {}
for g in (-0.15, 0.1, 0.3):
    r1, r2, width = evolve(g, 80, 35, 8, 20)
    evolved[g] = (r2 - r1)/12
    assert abs(evolved[g]/(6*g) - 1) < 0.005
    assert abs(width/(2*np.log(9)) - 1) < 0.005

# Selection beyond the limit of local stability of the amorphous phase
r1, r2, _ = evolve(0.45, 80, 10, 12, 20)
pushed = (r2 - r1)/8
linear_pushed = 2*np.sqrt(KAPPA*(6*0.45 - 2))
assert abs(pushed/(6*0.45) - 1) < 0.01
assert pushed > 1.05*linear_pushed
r1, r2, _ = evolve(1.2, 155, 10, 12, 20)
pulled = (r2 - r1)/8
linear_pulled = 2*np.sqrt(KAPPA*(6*1.2 - 2))
# A pulled front approaches its final speed only as 1/time
assert abs(pulled/linear_pulled - 1) < 0.03
assert pulled < 0.95*6*1.2

# Cylindrical front: predicted elapsed time between the measured radii
r1, r2, _ = evolve(0.2, 80, 20, 8, 20, radial=True)
elapsed = quad(lambda r: 1/(6*0.2 - KAPPA/r), r1, r2)[0]
flat_elapsed = (r2 - r1)/(6*0.2)
assert abs(elapsed/12 - 1) < 0.01
assert abs(flat_elapsed/12 - 1) > 0.03

# Silicon example: rough typical inputs, in nm, eV and s
temperature = 873.0
v_spe = 1.0
drive_atom = 0.10
heat_atom = 0.12
sigma = 2.0
delta = 0.15
lattice = 0.543
activation = 2.7
film = 100.0
slow_111 = 20.0
dopant_gain = 5.0
density = 8/lattice**3
G = density*drive_atom
W = 3*sigma/delta
kappa = 6*sigma*delta
M = v_spe/(6*delta*G)
ratio = G/W
kT = const.k*temperature/const.e


def excess(z):
    u = (1 - np.tanh(z/(2*delta)))/2
    du = -1/(4*delta*np.cosh(z/(2*delta))**2)
    return kappa*du**2/2 + W*u**2*(1 - u)**2


sigma_quad = quad(excess, -30*delta, 30*delta, points=[0], limit=200)[0]
assert abs(sigma_quad/sigma - 1) < 1e-7

# Linear stability in the weighted space, at the example's G/W
z = np.linspace(-25, 25, 1601)
dz = z[1] - z[0]
u = (1 - np.tanh(z/2))/2
curvature = 2*(1 - 6*u + 6*u**2) - 6*ratio*(1 - 2*u)
diagonal = 2*KAPPA/dz**2 + curvature + (6*ratio)**2/(4*KAPPA)
rates = eigh_tridiagonal(diagonal, np.full(len(z) - 1, -KAPPA/dz**2),
                         eigvals_only=True, select="i", select_range=(0, 1))
assert abs(rates[0]) < 2e-3 and rates[1] > 0.1
relax_time = 1/(M*W*rates[1])

# Sizes of neglected effects
layer = lattice/4
r1, r2, _ = evolve(ratio, 220, 15, 40, 200, dx=layer/delta, dt=0.01)
lattice_ratio = (r2 - r1)/160/(6*ratio)
drive_kT = drive_atom/kT
half_activated = (1 - np.exp(-drive_kT/2))/(1 - np.exp(-drive_kT))
t_hot = temperature + 10
gain_10K = np.exp(activation*const.e/const.k*(1/temperature - 1/t_hot))
heat_flux = v_spe*1e-9*density*1e27*heat_atom*const.e
self_heat = heat_flux/(4*const.Stefan_Boltzmann*temperature**3)
wide = 1.0
wide_ratio = G*wide/(3*sigma)
wide_M = v_spe/(6*wide*G)
wide_growth = wide_M*(6*G - 2*3*sigma/wide)
assert wide_ratio > 1/3 and wide_growth > 0

print("SCALED TESTS (delta = W = M = 1)")
for g in shot:
    print(f"G/W={g:.2f}: shooting v={shot[g]:.6f}, formula={6*g:.6f}")
for g in evolved:
    print(f"G/W={g:.2f}: evolved v={evolved[g]:.4f}, formula={6*g:.4f}")
print(f"quintic v/(6 M delta G), G/W=0.03: {quintic_small:.6f}")
print(f"quintic v/(6 M delta G), G/W=0.30: {quintic_large:.6f}")
print(f"G/W=0.45: evolved v={pushed:.4f}, tanh={6*0.45:.4f}, "
      f"linear edge={linear_pushed:.4f}")
print(f"G/W=1.20: evolved v={pulled:.4f}, tanh={6*1.2:.4f}, "
      f"linear edge={linear_pulled:.4f}")
print(f"cylinder, G/W=0.20: radius {r1*0 + 20:.0f} at start; "
      f"time 12 predicted as {elapsed:.3f}, flat law {flat_elapsed:.3f}")
print("SILICON EXAMPLE: rough inputs")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"speed used to calibrate M = {v_spe:.2f} nm/s")
print(f"driving force = {drive_atom:.2f} eV/atom")
print(f"interface energy = {sigma:.2f} eV/nm2 = "
      f"{sigma*const.e*1e18:.3f} J/m2")
print(f"delta = {delta:.3f} nm; lattice constant = {lattice:.3f} nm")
print("SILICON EXAMPLE: results")
print(f"atom density = {density:.2f} nm^-3")
print(f"G = {G:.3f} eV/nm3 = {G*const.e*1e18:.3f} GJ/m3 x 1e0"
      if False else f"G = {G:.3f} eV/nm3")
print(f"W = {W:.2f} eV/nm3; kappa = {kappa:.3f} eV/nm")
print(f"M = {M:.5f} nm3/(eV s); v/G = {v_spe/G:.5f} nm4/(eV s)")
print(f"G/W = {ratio:.4f}; sigma from quadrature = {sigma_quad:.6f} eV/nm2")
print(f"10-90% width = {2*np.log(9)*delta:.4f} nm")
print(f"largest delta for local stability = {sigma/G:.4f} nm")
print(f"lowest two scaled decay rates = {abs(rates[0]):.4f}, {rates[1]:.4f}")
print(f"relaxation time = {relax_time:.4f} s")
print(f"time to regrow {film:.0f} nm = {film/v_spe:.1f} s")
print(f"delta = {wide:.1f} nm instead: G/W = {wide_ratio:.4f}, "
      f"M = {wide_M:.5f} nm3/(eV s)")
print(f"  amorphous instability growth rate = {wide_growth:.4f} s^-1")
print("NEGLECTED EFFECTS")
print(f"driving force/kT = {drive_kT:.4f}")
print(f"speed ratio at half drive: linear 0.5, activated {half_activated:.4f}")
print(f"layer spacing = {layer:.5f} nm; lattice/continuum speed = "
      f"{lattice_ratio:.4f}")
print(f"activation energy = {activation:.1f} eV; speed factor for +10 K = "
      f"{gain_10K:.4f}")
print(f"heat = {heat_atom:.2f} eV/atom; flux = {heat_flux:.4f} W/m2; "
      f"radiative self-heating = {self_heat:.5f} K")
print(f"cylinder radius for 1% slowing = {100*sigma/G:.2f} nm")
print(f"(111) rough slowing {slow_111:.0f}: regrowth time = "
      f"{film*slow_111/v_spe:.0f} s")
print(f"dopant rough speed-up {dopant_gain:.0f}: regrowth time = "
      f"{film/(v_spe*dopant_gain):.0f} s")
print("tests ok")
```

Running it gives:

```
SCALED TESTS (delta = W = M = 1)
G/W=0.03: shooting v=0.180000, formula=0.180000
G/W=0.10: shooting v=0.600000, formula=0.600000
G/W=0.30: shooting v=1.800000, formula=1.800000
G/W=-0.15: evolved v=-0.8997, formula=-0.9000
G/W=0.10: evolved v=0.5998, formula=0.6000
G/W=0.30: evolved v=1.7990, formula=1.8000
quintic v/(6 M delta G), G/W=0.03: 0.998190
quintic v/(6 M delta G), G/W=0.30: 0.884745
G/W=0.45: evolved v=2.6973, tanh=2.7000, linear edge=2.3664
G/W=1.20: evolved v=6.3696, tanh=7.2000, linear edge=6.4498
cylinder, G/W=0.20: radius 20 at start; time 12 predicted as 12.010, flat law 11.434
SILICON EXAMPLE: rough inputs
temperature = 873 K; kT = 0.07523 eV
speed used to calibrate M = 1.00 nm/s
driving force = 0.10 eV/atom
interface energy = 2.00 eV/nm2 = 0.320 J/m2
delta = 0.150 nm; lattice constant = 0.543 nm
SILICON EXAMPLE: results
atom density = 49.97 nm^-3
G = 4.997 eV/nm3
W = 40.00 eV/nm3; kappa = 1.800 eV/nm
M = 0.22237 nm3/(eV s); v/G = 0.20013 nm4/(eV s)
G/W = 0.1249; sigma from quadrature = 2.000000 eV/nm2
10-90% width = 0.6592 nm
largest delta for local stability = 0.4003 nm
lowest two scaled decay rates = 0.0000, 1.2897
relaxation time = 0.0872 s
time to regrow 100 nm = 100.0 s
delta = 1.0 nm instead: G/W = 0.8328, M = 0.03335 nm3/(eV s)
  amorphous instability growth rate = 0.5997 s^-1
NEGLECTED EFFECTS
driving force/kT = 1.3293
speed ratio at half drive: linear 0.5, activated 0.6603
layer spacing = 0.13575 nm; lattice/continuum speed = 0.9798
activation energy = 2.7 eV; speed factor for +10 K = 1.5015
heat = 0.12 eV/atom; flux = 0.9607 W/m2; radiative self-heating = 0.00637 K
cylinder radius for 1% slowing = 40.03 nm
(111) rough slowing 20: regrowth time = 2000 s
dopant rough speed-up 5: regrowth time = 20 s
tests ok
```
